**Mesh size for a 1s Wannier exciton in an fcc crystal**

The program evaluates $N=(2\pi)^3a_B^3/(\Omega x^3)$, where $a_B$ is the exciton radius, $\Omega$ the primitive cell volume and $x=\Delta k\,a_B$ the mean mesh spacing in units of $1/a_B$. It asserts that the normalization error of the sampled envelope equals the sum of overlaps with periodic images. It diagonalizes the exciton equation on simple cubic and fcc meshes, subtracts the continuum level at the same cutoff, and asserts that the corrected overbinding follows $x^3/(2\pi^2)$ within 12% at $x=0.5$ and 5% at $x=0.4$, and departs from it by more than 30% at $x=1$. Further assertions cover the spherical average of the Coulomb singularity, the number of mesh points in the sphere holding 99% of the envelope weight, and the closed form of $N$. At $x=0.5$ the output gives about $6.5\times10^7$ points for GaAs and about 430 for LiF, from rough material parameters. It also shows that omitting the $\mathbf q=0$ Coulomb term loses almost half of the binding energy at that spacing.

## Numerical verification

```python
"""Uniform k mesh needed to resolve a 1s Wannier exciton in an fcc crystal.

Result under test: N = (2 pi)^3 a_B^3 / (Omega x^3), x = dk * a_B, where
a_B = exciton radius, Omega = primitive cell volume, dk = mean mesh spacing.
With the q = 0 Coulomb term fully corrected, the mesh overbinds the exciton by
the fraction x^3 / (2 pi^2); with that term omitted the error is linear in x.
Model units: length a_B, energy = exciton hartree (binding energy 1/2).
V = (2 pi / dk)^3 is the periodic cell of the relative motion; xi is the
integral minus the mesh sum of the Coulomb singularity.
"""
import numpy as np
from scipy import constants
from scipy.fft import rfftn, irfftn, next_fast_len
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

PI = np.pi
SC = np.eye(3)
FCC = np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]]) / 2 ** (1 / 3)  # volume 1


def squared_lengths(vectors, index):
    """Squared lengths of all integer combinations of three row vectors."""
    g = vectors @ vectors.T
    i, j, k = np.meshgrid(index, index, index, indexing="ij", sparse=True)
    return (g[0, 0] * i * i + g[1, 1] * j * j + g[2, 2] * k * k
            + 2 * (g[0, 1] * i * j + g[0, 2] * i * k + g[1, 2] * j * k))


def reciprocal(direct):
    return 2 * PI * np.linalg.inv(direct).T


def singularity_constant(direct):
    """xi from a Gaussian-damped sum; image terms are below 1e-11."""
    volume = abs(np.linalg.det(direct))
    s = 0.01 * volume ** (2 / 3)
    q2 = squared_lengths(reciprocal(direct), np.arange(-13, 14)).ravel()
    q2 = q2[q2 > 1e-10]
    mesh_sum = np.sum(4 * PI / q2 * np.exp(-s * q2)) / volume
    return 1 / np.sqrt(PI * s) + 4 * PI * s / volume - mesh_sum


def mesh_energy(direct, cutoff):
    """Lowest exciton level on the mesh, q = 0 omitted, |k| <= cutoff."""
    volume = abs(np.linalg.det(direct))
    nmax = int(cutoff * np.linalg.norm(direct, axis=1).max() / (2 * PI)) + 1
    size = next_fast_len(4 * nmax + 1, real=True)
    index = np.rint(np.fft.fftfreq(size, 1 / size))
    k2 = squared_lengths(reciprocal(direct), index)
    kernel = np.zeros_like(k2)
    nonzero = k2 > 1e-10
    kernel[nonzero] = 4 * PI / (volume * k2[nonzero])
    kernel_fft = rfftn(kernel)
    inside = k2 <= cutoff ** 2 + 1e-9
    kinetic = k2[inside] / 2

    def hamiltonian(x):
        full = np.zeros_like(k2)
        full[inside] = x
        conv = irfftn(rfftn(full) * kernel_fft, s=full.shape)
        return kinetic * x - conv[inside]

    start = 1 / (1 + 2 * kinetic) ** 2
    basis = [start / np.linalg.norm(start)]
    images = [hamiltonian(basis[0])]
    for _ in range(40):
        b, hb = np.array(basis), np.array(images)
        small = b @ hb.T
        values, vectors = np.linalg.eigh((small + small.T) / 2)
        c = vectors[:, 0]
        residual = c @ hb - values[0] * (c @ b)
        if np.linalg.norm(residual) < 1e-5:
            return values[0]
        new = residual / (kinetic + 0.5)
        for _ in range(2):
            new = new - (b @ new) @ b
        new /= np.linalg.norm(new)
        basis.append(new)
        images.append(hamiltonian(new))
    raise RuntimeError("eigenvalue iteration did not converge")


def continuum_energy(cutoff, n):
    """Same level from the radial integral equation in continuous k."""
    h = cutoff / n
    k = (np.arange(n) + 0.5) * h
    distance = np.abs(k[:, None] - k[None, :])
    np.fill_diagonal(distance, h / (2 * PI))  # integrates the log singularity
    matrix = -(h / PI) * np.log((k[:, None] + k[None, :]) / distance)
    matrix[np.diag_indices(n)] += k ** 2 / 2
    return eigh(matrix, eigvals_only=True, subset_by_index=[0, 0])[0]


# Normalization: mesh sum in k space against overlaps with periodic images
norm_error = {}
for x in (1.0, 0.5):
    m = int(20 / x)
    k2 = squared_lengths(x * SC, np.arange(-m, m + 1))
    norm_error[x] = x ** 3 * np.sum(8 / PI ** 2 / (1 + k2) ** 4) - 1
    r = np.sqrt(squared_lengths(2 * PI / x * SC, np.arange(-5, 6))).ravel()
    r = r[r > 1e-9]
    overlaps = np.sum(np.exp(-r) * (1 + r + r ** 2 / 3))
    assert abs(norm_error[x] - overlaps) < 1e-5
assert norm_error[1.0] > 0.1 and norm_error[0.5] < 0.01

# Energy: mesh diagonalization against the continuum and the cubic law
assert abs(continuum_energy(80.0, 2000) + 0.5) < 1e-4
CUTOFF = 10.0
e_continuum = continuum_energy(CUTOFF, 1200)
rows = []
for name, cell, x in (("sc", SC, 1.0), ("sc", SC, 0.5),
                      ("fcc", FCC, 0.5), ("sc", SC, 0.4)):
    direct = cell * 2 * PI / x
    xi = singularity_constant(direct)
    raw = mesh_energy(direct, CUTOFF) - e_continuum
    rows.append((name, x, 2 * raw, -2 * (raw - xi), x ** 3 / (2 * PI ** 2)))
deviation = [abs(row[3] / row[4] - 1) for row in rows]
assert deviation[0] > 0.3          # images overlap: the law must fail here
assert deviation[1] < 0.12 and deviation[2] < 0.12  # residual image overlap
assert deviation[3] < 0.05         # smaller spacing: closer to the law

# Linear errors: q = 0 omitted, or replaced by a spherical cell average
linear_omitted = 2 * singularity_constant(FCC * 2 * PI)
radius = (3 / (4 * PI)) ** (1 / 3)
sphere_average = 2 * radius / PI
points = (np.arange(-60, 60) + 0.5) * radius / 60
q2 = (points[:, None, None] ** 2 + points[None, :, None] ** 2
      + points[None, None, :] ** 2)
direct_average = (np.sum(4 * PI / q2[q2 < radius ** 2])
                  * (radius / 60) ** 3 / (2 * PI) ** 3)
assert abs(direct_average / sphere_average - 1) < 0.03  # singular midpoint sum
linear_sphere = linear_omitted - 2 * sphere_average


def weight_inside(k):
    return quad(lambda p: 32 / PI * p * p / (1 + p * p) ** 4, 0, k)[0]


X = 0.5
k99 = brentq(lambda k: weight_inside(k) - 0.99, 0.1, 20)
patch_points = 4 * PI / 3 * (k99 / X) ** 3
counted = np.sum(squared_lengths(X * SC, np.arange(-20, 21)) <= k99 ** 2)
assert abs(counted / patch_points - 1) < 0.1

# Materials, with rough rounded parameters
BOHR = constants.value("Bohr radius") * 1e10
RYDBERG = constants.value("Rydberg constant times hc in eV")


def exciton_radius(eps, mu):
    return eps / mu * BOHR


def mesh_points(lattice, a_b, x):
    primitive = lattice / 2 * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
    zone = abs(np.linalg.det(reciprocal(primitive)))
    return zone * (a_b / x) ** 3


print("Model: x = dk*a_B, fractions of the binding energy")
for x in (1.0, 0.5):
    print(f"normalization error, sc mesh, x={x}: {norm_error[x]:.5f}")
print(f"continuum level at cutoff {CUTOFF:.0f}/a_B: {e_continuum:.5f}"
      " exciton hartree")
for name, x, loss, over, law in rows:
    print(f"{name} x={x}: loss with q=0 omitted {loss:.4f}; "
          f"overbinding after correction {over:.5f}; law {law:.5f}")
print(f"linear loss / x, q=0 omitted (fcc): {linear_omitted:.4f}")
print(f"linear loss / x, spherical average (fcc): {linear_sphere:.4f}")
print(f"linear loss at x={X}, spherical average: {linear_sphere * X:.4f}")
step_ratio = np.linalg.norm(reciprocal(FCC)[0]) / (2 * PI)
print(f"fcc step along b_i / mean spacing: {step_ratio:.3f}")
print(f"radius holding 99% of envelope weight: {k99:.3f} /a_B")
print(f"mesh points in that sphere at x={X}: {patch_points:.0f} "
      f"(counted {counted})")

results = {}
for name, lattice, eps, mu in (("GaAs", 5.7, 13.0, 0.06),
                               ("LiF", 4.0, 2.0, 0.7)):
    a_b = exciton_radius(eps, mu)
    n_points = mesh_points(lattice, a_b, X)
    closed_form = 32 * PI ** 3 * (a_b / (lattice * X)) ** 3
    assert abs(n_points / closed_form - 1) < 1e-10
    results[name] = (lattice, a_b, n_points)
    side = int(np.ceil(n_points ** (1 / 3)))
    print(f"{name} rough inputs: a={lattice} angstrom, eps={eps}, "
          f"mu={mu} electron masses")
    print(f"{name} cell volume: {lattice ** 3 / 4:.2f} angstrom^3")
    print(f"{name} exciton radius: {a_b:.2f} angstrom")
    print(f"{name} model binding energy: {RYDBERG * mu / eps ** 2:.4f} eV")
    print(f"{name} spacing at x={X}: {X / a_b:.5f} 1/angstrom")
    print(f"{name} points at x=1: {mesh_points(lattice, a_b, 1):.3g}")
    print(f"{name} points at x={X}: {n_points:.3g}")
    print(f"{name} mesh: {side} x {side} x {side} = {side ** 3} points")
    print(f"{name} dense matrix, one band pair: "
          f"{16 * n_points ** 2:.2e} bytes")

lattice, a_b, n_gaas = results["GaAs"]
x_million = (mesh_points(lattice, a_b, 1) / 1e6) ** (1 / 3)
print(f"GaAs x reached with one million points: {x_million:.2f}")
n_electronic = mesh_points(lattice, exciton_radius(11.0, 0.06), X)
print(f"GaAs points at x={X} with eps=11: {n_electronic:.3g}")
x_percent = 0.01 / linear_omitted
print(f"x for 1% energy error with q=0 omitted: {x_percent:.4f}")
n_omitted = mesh_points(lattice, a_b, x_percent)
print(f"GaAs points for that x: {n_omitted:.2e}")
print(f"GaAs share of zone in the 99% sphere: {patch_points / n_gaas:.2e}")
lattice, a_b, n_lif = results["LiF"]
for mu in (0.5, 1.0):
    n_mu = mesh_points(lattice, exciton_radius(2.0, mu), X)
    print(f"LiF points at x={X} with mu={mu}: {n_mu:.0f}")
k_zone = (3 * mesh_points(lattice, a_b, 1) / (4 * PI)) ** (1 / 3)
print(f"LiF radius of sphere with zone volume: {k_zone:.3f} /a_B")
print(f"LiF envelope weight beyond it: {1 - weight_inside(k_zone):.4f}")
assert n_gaas > 1e6 and 100 < n_lif < 1000
print("checks complete")
```

Running it gives:

```
Model: x = dk*a_B, fractions of the binding energy
normalization error, sc mesh, x=1.0: 0.30034
normalization error, sc mesh, x=0.5: 0.00141
continuum level at cutoff 10/a_B: -0.49851 exciton hartree
sc x=1.0: loss with q=0 omitted 0.7579; overbinding after correction 0.14520; law 0.05066
sc x=0.5: loss with q=0 omitted 0.4448; overbinding after correction 0.00679; law 0.00633
fcc x=0.5: loss with q=0 omitted 0.4531; overbinding after correction 0.00663; law 0.00633
sc x=0.4: loss with q=0 omitted 0.3580; overbinding after correction 0.00329; law 0.00324
linear loss / x, q=0 omitted (fcc): 0.9194
linear loss / x, spherical average (fcc): 0.1295
linear loss at x=0.5, spherical average: 0.0648
fcc step along b_i / mean spacing: 1.091
radius holding 99% of envelope weight: 2.690 /a_B
mesh points in that sphere at x=0.5: 652 (counted 619)
GaAs rough inputs: a=5.7 angstrom, eps=13.0, mu=0.06 electron masses
GaAs cell volume: 46.30 angstrom^3
GaAs exciton radius: 114.66 angstrom
GaAs model binding energy: 0.0048 eV
GaAs spacing at x=0.5: 0.00436 1/angstrom
GaAs points at x=1: 8.08e+06
GaAs points at x=0.5: 6.46e+07
GaAs mesh: 402 x 402 x 402 = 64964808 points
GaAs dense matrix, one band pair: 6.68e+16 bytes
LiF rough inputs: a=4.0 angstrom, eps=2.0, mu=0.7 electron masses
LiF cell volume: 16.00 angstrom^3
LiF exciton radius: 1.51 angstrom
LiF model binding energy: 2.3810 eV
LiF spacing at x=0.5: 0.33070 1/angstrom
LiF points at x=1: 53.6
LiF points at x=0.5: 429
LiF mesh: 8 x 8 x 8 = 512 points
LiF dense matrix, one band pair: 2.94e+06 bytes
GaAs x reached with one million points: 2.01
GaAs points at x=0.5 with eps=11: 3.91e+07
x for 1% energy error with q=0 omitted: 0.0109
GaAs points for that x: 6.28e+12
GaAs share of zone in the 99% sphere: 1.01e-05
LiF points at x=0.5 with mu=0.5: 1176
LiF points at x=0.5 with mu=1.0: 147
LiF radius of sphere with zone volume: 2.339 /a_B
LiF envelope weight beyond it: 0.0180
checks complete
```
